# Leave-One-Out Errors of Cluster Expansions for Hafnia-Zirconia Cation Order: a program that tests the result

```python
# RESULT UNDER TEST
# For a least-squares cluster expansion y ~ X J with a fixed cluster list, the
# error on arrangement i of a fit that never saw i is r_i / (1 - h_i), where
# r = (I - H) y and h_i = H_ii, H = X (X^T X)^-1 X^T (the hat matrix).
# For a deleted group G the errors are (I - H_GG)^-1 r_G.
# SYMBOLS
# y: mixing energy (meV per cation); X: cluster correlations, spin +1 Hf, -1 Zr;
# J: cluster coefficients; h: leverage; p: number of coefficients.
# Energies come from an elastic spring model on the fcc cation sublattice,
# relaxed over all cation positions and all six cell strains.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import least_squares

# ---------------- round model parameters (nm, eV) ----------------
D_HF, D_ZR = 0.359, 0.362        # cation-cation rest lengths, nm
K_HF, K_ZR = 500.0, 450.0        # spring constants, eV/nm^2
MORSE = 12.0                     # bond anharmonicity, 1/nm
MASS_HF, MASS_ZR = 178.49, 91.22  # atomic masses, u
T_ANNEAL = 773.0                 # K
NOISE = 0.2                      # energy noise, meV per cation
CHEM = 5.0                       # trial energy per unlike neighbour bond, meV
ANISO = 0.2                      # extra stiffness of in-plane bonds
D0 = (D_HF + D_ZR) / 2
D_HALF = (D_ZR - D_HF) / 2
K0 = (K_HF + K_ZR) / 2
K_HALF = (K_HF - K_ZR) / 2
KB = const.k / const.e           # eV/K

PRIM = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])   # units of a/2
BONDS = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                  [1, -1, 0], [1, 0, -1], [0, 1, -1]])
UNIT = BONDS @ PRIM / np.sqrt(2.0)


def rms(v):
    return float(np.sqrt(np.mean(np.asarray(v) ** 2)))


# ---------------- periodic cells and their sites ----------------
def hermite_cells(n):
    """All distinct superlattices with n cations, as triangular matrices."""
    for a in range(1, n + 1):
        if n % a:
            continue
        for d in range(1, n // a + 1):
            if (n // a) % d:
                continue
            f = n // a // d
            for b, c, e in itertools.product(range(d), range(f), range(f)):
                yield np.array([[a, b, c], [0, d, e], [0, 0, f]])


def cell_sites(S):
    return np.array(list(itertools.product(*[range(S[r, r]) for r in range(3)])))


def site_index(points, S):
    p = np.array(points)
    for r in range(3):
        p = p - (p[:, r] // S[r, r])[:, None] * S[r]
    return (p[:, 0] * S[1, 1] + p[:, 1]) * S[2, 2] + p[:, 2]


# ---------------- elastic energy ----------------
def bond_matrix(S):
    """Linear map from (displacements, strains) to bond elongations."""
    sites = cell_sites(S)
    n = len(sites)
    B = np.zeros((6 * n, 3 * n + 6))
    tail = np.tile(np.arange(n), 6)
    head = np.concatenate([site_index(sites + v, S) for v in BONDS])
    direction = np.repeat(UNIT, n, axis=0)
    rows = np.arange(6 * n)
    for c in range(3):
        B[rows, 3 * head + c] += direction[:, c]
        B[rows, 3 * tail + c] -= direction[:, c]
    x, y, z = direction.T
    B[:, 3 * n:] = D0 * np.array([x*x, y*y, z*z, 2*y*z, 2*x*z, 2*x*y]).T
    return B, tail, head, direction


def bond_properties(spins, tail, head):
    mean_spin = (spins[:, tail] + spins[:, head]) / 2
    return K0 + K_HALF * mean_spin, -D_HALF * mean_spin


def relaxed_energy(S, spins, plane_factor=1.0):
    """Relaxed energy, meV per cation, for a batch of arrangements."""
    B, tail, head, direction = bond_matrix(S)
    n = spins.shape[1]
    k, rest = bond_properties(spins, tail, head)
    k = k * np.where(np.abs(direction[:, 2]) < 1e-9, plane_factor, 1.0)
    B = B[:, 3:]                       # first cation held: no free translation
    M = (B.T[None] * k[:, None, :]) @ B
    rhs = (k * rest) @ B
    q = np.linalg.solve(M, rhs[:, :, None])[:, :, 0]
    stretch = q @ B.T - rest
    return 1000 * 0.5 * np.sum(k * stretch ** 2, axis=1) / n


def nonlinear_energy(S, spin, alpha):
    """True bond distances; Morse bonds when alpha > 0. meV per cation."""
    _, tail, head, direction = bond_matrix(S)
    n = len(spin)
    k, rest = bond_properties(spin[None], tail, head)
    k, rest = k[0], rest[0]

    def residual(q):
        u = np.concatenate([np.zeros(3), q[:3 * n - 3]]).reshape(n, 3)
        a, b, c, d, e, f = q[3 * n - 3:]
        strain = np.array([[a, f, e], [f, b, d], [e, d, c]])
        vec = D0 * (direction + direction @ strain) + u[head] - u[tail]
        s = np.sqrt(np.sum(vec ** 2, axis=1)) - D0 - rest
        if alpha > 0:
            s = (1 - np.exp(-alpha * s)) / alpha
        return np.sqrt(k) * s

    sol = least_squares(residual, np.zeros(3 * n + 3), xtol=1e-12,
                        ftol=1e-12, gtol=1e-12, max_nfev=60)
    return 1000 * sol.cost / n


# ---------------- cluster correlations ----------------
def orbit(points):
    """All symmetry images of a cluster, in primitive lattice coordinates."""
    images = set()
    for perm in itertools.permutations(range(3)):
        for sign in itertools.product((1, -1), repeat=3):
            img = sorted(tuple(sign[c] * p[perm[c]] for c in range(3))
                         for p in points)
            images.add(tuple(tuple(np.subtract(p, img[0]).tolist())
                             for p in img))
    inv = np.linalg.inv(PRIM)
    return [[tuple(int(round(t)) for t in np.array(p) @ inv) for p in img]
            for img in sorted(images)]


O = (0, 0, 0)
CLUSTERS = [("pair 1", [O, (1, 1, 0)]), ("pair 2", [O, (2, 0, 0)]),
            ("pair 3", [O, (2, 1, 1)]), ("pair 4", [O, (2, 2, 0)]),
            ("pair 5", [O, (3, 1, 0)]),
            ("trip 112", [O, (1, 1, 0), (2, 0, 0)]),
            ("trip 111", [O, (1, 1, 0), (1, 0, 1)]),
            ("trip 113", [O, (1, 1, 0), (2, 1, 1)]),
            ("trip 114", [O, (1, 1, 0), (2, 2, 0)]),
            ("tetra", [O, (1, 1, 0), (1, 0, 1), (0, 1, 1)])]
NAMES = ["empty", "point"] + [c[0] for c in CLUSTERS]
ORBITS = [orbit(c[1]) for c in CLUSTERS]


def correlations(S, spins):
    sites, shifted = cell_sites(S), {}
    columns = [np.ones(len(spins)), spins.mean(axis=1)]
    for images in ORBITS:
        total = np.zeros(len(spins))
        for img in images:
            product = np.ones(spins.shape)
            for p in img:
                if p not in shifted:
                    shifted[p] = spins[:, site_index(sites + np.array(p), S)]
                product = product * shifted[p]
            total += product.mean(axis=1)
        columns.append(total / len(images))
    return np.array(columns).T


# ---------------- enumeration, duplicates merged ----------------
groups, cells, rows, energies, sizes = {}, [], [], [], []
raw_X, raw_y, raw_group = [], [], []
for n in range(1, 7):
    spins = np.array(list(itertools.product((1.0, -1.0), repeat=n)))
    for S in hermite_cells(n):
        Xc, yc = correlations(S, spins), relaxed_energy(S, spins)
        for spin, xr, e in zip(spins, Xc, yc):
            key = tuple(np.round(xr, 6)) + (round(float(e), 7),)
            if key not in groups:
                groups[key] = len(cells)
                cells.append((S, spin))
                rows.append(xr)
                energies.append(e)
                sizes.append(n)
            if n <= 5:
                raw_X.append(xr)
                raw_y.append(e)
                raw_group.append(groups[key])
rows, energies, sizes = np.array(rows), np.array(energies), np.array(sizes)
raw_X, raw_y, raw_group = map(np.array, (raw_X, raw_y, raw_group))
train = sizes <= 5
X_all, y = rows[train], energies[train]
X_out, y_out = rows[~train], energies[~train]
N = len(y)
train_cells = cells[:N]
assert np.linalg.matrix_rank(X_all) == X_all.shape[1]


# ---------------- hat-matrix errors against explicit refits ----------------
def hat_errors(X, target):
    Q, _ = np.linalg.qr(X)
    r = target - Q @ (Q.T @ target)
    h = np.sum(Q ** 2, axis=1)
    return r, h, r / (1 - h)


def solve_ls(X, target):
    return np.linalg.lstsq(X, target, rcond=None)[0]


def refit_errors(X, target):
    out = []
    for i in range(len(target)):
        keep = np.arange(len(target)) != i
        out.append(target[i] - X[i] @ solve_ls(X[keep], target[keep]))
    return np.array(out)


table, worst_gap = [], 0.0
for p in range(3, len(NAMES) + 1):
    X = X_all[:, :p]
    r, h, e = hat_errors(X, y)
    gap = np.max(np.abs(e - refit_errors(X, y)))
    worst_gap = max(worst_gap, gap)
    assert gap < 1e-9 and abs(h.sum() - p) < 1e-9 and h.max() < 1
    noisy = np.sqrt(np.mean(e ** 2) + NOISE ** 2 * np.mean(1 / (1 - h)))
    outside = rms(y_out - X_out[:, :p] @ solve_ls(X, y))
    table.append((p, rms(r), rms(e), noisy, outside))
best = min(table, key=lambda t: t[2])[0]
best_noisy = min(table, key=lambda t: t[3])[0]
X = X_all[:, :best]
J = solve_ls(X, y)
r, h, e = hat_errors(X, y)
refit = refit_errors(X, y)

# fixed weights and fixed quadratic penalty
w = 1 / (1 + y)
penalty = np.full(best, 0.1)
penalty[:2] = 0.0
A = X.T @ (w[:, None] * X) + np.diag(penalty)
h_w = w * np.sum(X * np.linalg.solve(A, X.T).T, axis=1)
e_w = (y - X @ np.linalg.solve(A, X.T @ (w * y))) / (1 - h_w)
for i in range(N):
    keep = np.arange(N) != i
    stacked = np.vstack([np.sqrt(w[keep])[:, None] * X[keep],
                         np.diag(np.sqrt(penalty))])
    target = np.concatenate([np.sqrt(w[keep]) * y[keep], np.zeros(best)])
    assert abs(y[i] - X[i] @ solve_ls(stacked, target) - e_w[i]) < 1e-9


# deletion of whole groups
def group_errors(X, target, labels):
    Q, _ = np.linalg.qr(X)
    res = target - Q @ (Q.T @ target)
    out = np.zeros(len(target))
    for g in np.unique(labels):
        m = labels == g
        out[m] = np.linalg.solve(np.eye(m.sum()) - Q[m] @ Q[m].T, res[m])
        direct = target[m] - X[m] @ solve_ls(X[~m], target[~m])
        assert np.max(np.abs(out[m] - direct)) < 1e-7
    return out


composition = np.round(X_all[:, 1], 6)
e_comp = group_errors(X, y, composition)
first = np.array([np.argmax(raw_group == g) for g in range(N)])
e_copies = group_errors(raw_X[:, :best], raw_y, raw_group)[first]
e_naive = hat_errors(raw_X[:, :best], raw_y)[2][first]

# leverage one: a single pure crystal fixes the point term
subset = np.where((composition == 0) | (composition == 1))[0]
small = X_all[subset][:, :3]
pure = composition[subset] == 1
assert pure.sum() == 1
h_small = hat_errors(small[:, :3], y[subset] + 0.0)[1] if False else \
    np.sum(np.linalg.qr(small)[0] ** 2, axis=1)
assert abs(h_small[pure][0] - 1) < 1e-10
assert np.linalg.matrix_rank(small) == 3
assert np.linalg.matrix_rank(small[~pure]) == 2

# a neighbour chemical energy, counted bond by bond, leaves the errors alone
unlike = []
for S, spin in train_cells:
    _, tail, head, _ = bond_matrix(S)
    unlike.append(np.sum(spin[tail] != spin[head]) / len(spin))
unlike = np.array(unlike)
e_chem = hat_errors(X, y + CHEM * unlike)[2]
assert np.max(np.abs(e_chem - e)) < 1e-9

# noise law against random sampling
rng = np.random.default_rng(7)
draws = y[:, None] + NOISE * rng.standard_normal((N, 6000))
Q, _ = np.linalg.qr(X)
sampled = (draws - Q @ (Q.T @ draws)) / (1 - h)[:, None]
noise_law = np.sqrt(np.mean(e ** 2) + NOISE ** 2 * np.mean(1 / (1 - h)))
assert abs(rms(sampled) / noise_law - 1) < 0.03

# cluster list chosen afresh inside every fold
nested, changed = [], 0
for i in range(N):
    keep = np.arange(N) != i
    scores = [rms(hat_errors(X_all[keep][:, :t[0]], y[keep])[2]) for t in table]
    p = table[int(np.argmin(scores))][0]
    changed += p != best
    nested.append(y[i] - X_all[i, :p] @ solve_ls(X_all[keep][:, :p], y[keep]))

# ---------------- checks of the elastic energies ----------------
one = np.eye(3, dtype=int)
Bone = bond_matrix(one)[0]
eps = 1e-3
stretch = Bone @ np.array([0, 0, 0, eps, eps, eps, 0, 0, 0])
volume = D0 ** 3 / np.sqrt(2)
bulk = K0 * np.sum(stretch ** 2) / (volume * (3 * eps) ** 2)   # eV/nm^3
assert abs(bulk / (2 * np.sqrt(2) * K0 / (3 * D0)) - 1) < 1e-9
bulk_gpa = bulk * const.e / 1e-27 / 1e9

BIG = np.array([[2, 2, 2], [0, 4, 0], [0, 0, 4]])      # 32 cations, cubic cell
position = cell_sites(BIG) @ PRIM
layer_z = 1.0 - 2.0 * (position[:, 2] % 2)
layer_x = 1.0 - 2.0 * (position[:, 0] % 2)
e_layer = relaxed_energy(BIG, layer_z[None])[0]
closed = 1000 * 2 * D_HALF ** 2 * K_HF * K_ZR / (K_HF + K_ZR)
assert abs(e_layer - closed) < 1e-8
assert abs(relaxed_energy(BIG, layer_x[None])[0] - e_layer) < 1e-8

y_true = np.array([nonlinear_energy(S, s, 0.0) for S, s in train_cells])
y_morse = np.array([nonlinear_energy(S, s, MORSE) for S, s in train_cells])
assert np.max(np.abs(y_true - y)) < 0.03 * y.max()
loo_morse = rms(hat_errors(X, y_morse)[2])

# ---------------- random 32-cation alloys and neglected effects ----------------
half = np.repeat([1.0, -1.0], 16)
random_spins = np.array([rng.permutation(half) for _ in range(60)])
e_random = relaxed_energy(BIG, random_spins)
err_random = e_random - correlations(BIG, random_spins)[:, :best] @ J


def vibrational_free_energy(spins):
    """Quantum harmonic free energy of cations, meV per cation, fixed cell."""
    B, tail, head, _ = bond_matrix(BIG)
    n = spins.shape[1]
    k, _ = bond_properties(spins, tail, head)
    B = B[:, :3 * n]
    mass = np.repeat(np.where(spins > 0, MASS_HF, MASS_ZR), 3, axis=1)
    K = (B.T[None] * k[:, None, :]) @ B
    K = K / np.sqrt(mass[:, :, None] * mass[:, None, :])
    ev = np.linalg.eigvalsh(K)
    assert np.max(np.abs(ev[:, :3])) < 1e-8 and ev[:, 3].min() > 1e-2
    omega = np.sqrt(ev[:, 3:] * const.e / 1e-18 / const.atomic_mass)
    ratio = const.hbar * omega / (const.k * T_ANNEAL)
    return 1000 * KB * T_ANNEAL * np.log(2 * np.sinh(ratio / 2)).sum(axis=1) / n


order_vib = (vibrational_free_energy(layer_z[None])[0]
             - vibrational_free_energy(random_spins).mean())
order_energy = e_layer - e_random.mean()
split = (relaxed_energy(BIG, layer_z[None], 1 + ANISO)[0]
         - relaxed_energy(BIG, layer_x[None], 1 + ANISO)[0])
entropy = 1000 * KB * T_ANNEAL * np.log(2)
t_mix = 4 * e_random.mean() / 1000 / (2 * KB)

# ---------------- output ----------------
print("Energies and errors in meV per cation unless marked")
print(f"rest lengths Hf-Hf, Zr-Zr: {D_HF:.3f}, {D_ZR:.3f} nm")
print(f"spring constants Hf-Hf, Zr-Zr: {K_HF:.0f}, {K_ZR:.0f} eV/nm^2")
print(f"implied bulk modulus: {bulk_gpa:.0f} GPa")
print(f"distinct arrangements, 1 to 6 cations: "
      f"{[int(np.sum(sizes == n)) for n in range(1, 7)]}")
print(f"training N: {N}; outside (6 cations): {len(y_out)}")
print(f"rows before merging copies: {len(raw_y)}")
print(f"training energy: mean {y.mean():.4f}, std {y.std():.4f}, "
      f"max {y.max():.4f}")
print(f"assumed energy noise: {NOISE:.2f}")
print("last cluster  p  train   LOO     LOO+noise outside")
for p, a, b, c, d in table:
    print(f"{NAMES[p-1]:12s} {p:2d}  {a:.4f}  {b:.4f}  {c:.4f}    {d:.4f}")
print(f"lowest LOO at p = {best}; with noise at p = {best_noisy}")
print(f"largest hat-refit difference: {worst_gap:.1e}")
print(f"coefficients J for p = {best}:")
for s in range(0, best, 3):
    print("  " + "; ".join(f"{NAMES[i]} {J[i]:+.4f}"
                           for i in range(s, min(s + 3, best))))
for label, i in (("largest leverage", int(np.argmax(h))),
                 ("largest LOO error", int(np.argmax(np.abs(e))))):
    print(f"{label}: {sizes[i]} cations, x_Zr {(1 - X[i, 1]) / 2:.3f}, "
          f"y {y[i]:.4f}")
    print(f"  h {h[i]:.4f}, r {r[i]:+.5f}, r/(1-h) {e[i]:+.5f}, "
          f"refit {refit[i]:+.5f}")
print(f"mean leverage p/N: {best / N:.4f}")
print(f"LOO with mean leverage for all: {rms(r) / (1 - best / N):.4f}")
print(f"list chosen in each fold: rms {rms(nested):.4f}, "
      f"changed in {changed} folds")
print(f"leave-one-composition-out rms: {rms(e_comp):.4f}")
print(f"copies kept, single deletion rms: {rms(e_naive):.4f}")
print(f"copies kept, group deletion rms: {rms(e_copies):.4f}")
print(f"weighted, penalized LOO rms: {rms(e_w):.4f}")
print(f"LOO change from {CHEM:.0f} meV per unlike bond: "
      f"{np.max(np.abs(e_chem - e)):.1e}")
print(f"noise law, sampled LOO rms: {noise_law:.4f}, {rms(sampled):.4f}")
print(f"random 32-cation alloy, x = 0.5: mean energy {e_random.mean():.4f}")
print(f"  expansion error there: rms {rms(err_random):.4f}, "
      f"mean {err_random.mean():+.4f}")
print(f"layered [001] order: energy {e_layer:.4f}, closed form {closed:.4f}")
print(f"  expansion error there: "
      f"{e_layer - (correlations(BIG, layer_z[None])[:, :best] @ J)[0]:+.4f}")
print("Neglected effects")
print(f"true distances: largest energy change {np.max(np.abs(y_true - y)):.4f}")
print(f"Morse bonds ({MORSE:.0f}/nm): largest change "
      f"{np.max(np.abs(y_morse - y)):.4f}, LOO {loo_morse:.4f}")
print(f"layered minus random: energy {order_energy:+.4f}, "
      f"vibrations at {T_ANNEAL:.0f} K {order_vib:+.4f}")
print(f"in-plane bonds {100 * ANISO:.0f}% stiffer: [001]-[100] split "
      f"{split:+.4f}")
print(f"kT ln2 at {T_ANNEAL:.0f} K: {entropy:.2f}")
print(f"mean-field unmixing temperature: {t_mix:.1f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
Energies and errors in meV per cation unless marked
rest lengths Hf-Hf, Zr-Zr: 0.359, 0.362 nm
spring constants Hf-Hf, Zr-Zr: 500, 450 eV/nm^2
implied bulk modulus: 199 GPa
distinct arrangements, 1 to 6 cations: [2, 2, 6, 19, 28, 80]
training N: 57; outside (6 cations): 80
rows before merging copies: 1686
training energy: mean 1.0190, std 0.3101, max 1.5987
assumed energy noise: 0.20
last cluster  p  train   LOO     LOO+noise outside
pair 1        3  0.2978  0.3335  0.3919    0.2424
pair 2        4  0.1995  0.2271  0.3078    0.1823
pair 3        5  0.1520  0.1696  0.2699    0.1491
pair 4        6  0.1519  0.1722  0.2733    0.1487
pair 5        7  0.0792  0.0906  0.2328    0.0978
trip 112      8  0.0791  0.0922  0.2360    0.0976
trip 111      9  0.0783  0.0924  0.2386    0.0972
trip 113     10  0.0781  0.0952  0.2432    0.0973
trip 114     11  0.0780  0.0970  0.2469    0.0972
tetra        12  0.0764  0.0976  0.2513    0.0961
lowest LOO at p = 7; with noise at p = 7
largest hat-refit difference: 7.1e-15
coefficients J for p = 7:
  empty +1.2007; point -0.0066; pair 1 +0.1828
  pair 2 -0.3557; pair 3 -0.4175; pair 4 -0.0109
  pair 5 -0.5391
largest leverage: 1 cations, x_Zr 0.000, y 0.0000
  h 0.3835, r -0.05378, r/(1-h) -0.08724, refit -0.08724
largest LOO error: 5 cations, x_Zr 0.600, y 1.5511
  h 0.1269, r +0.28831, r/(1-h) +0.33021, refit +0.33021
mean leverage p/N: 0.1228
LOO with mean leverage for all: 0.0903
list chosen in each fold: rms 0.0925, changed in 1 folds
leave-one-composition-out rms: 0.0868
copies kept, single deletion rms: 0.0821
copies kept, group deletion rms: 0.0921
weighted, penalized LOO rms: 0.0906
LOO change from 5 meV per unlike bond: 8.5e-15
noise law, sampled LOO rms: 0.2328, 0.2328
random 32-cation alloy, x = 0.5: mean energy 1.2087
  expansion error there: rms 0.0340, mean -0.0317
layered [001] order: energy 1.0658, closed form 1.0658
  expansion error there: -0.0264
Neglected effects
true distances: largest energy change 0.0003
Morse bonds (12/nm): largest change 0.0226, LOO 0.0898
layered minus random: energy -0.1429, vibrations at 773 K +0.0169
in-plane bonds 20% stiffer: [001]-[100] split +0.2132
kT ln2 at 773 K: 46.17
mean-field unmixing temperature: 28.1 K
ALL CHECKS PASSED
```
